# Brightest State of an Open Frenkel Chain of Parallel Dipoles

**Question**

I have an open chain of $N$ identical molecules. Each has one excited level at energy $E_0$, nearest neighbours are coupled by $J$, and all transition dipoles are parallel. I am asked to diagonalize the chain and show that its brightest state carries

$$\frac{2}{N+1}\cot^2\frac{\pi}{2N+2}$$

monomer oscillator strengths, about 81 percent of the total for large $N$.

I can guess that the eigenstates are standing waves, but I get stuck at the sum over sites. I also don't see why the answer isn't 100 percent. On a ring the uniform state takes everything, and a long chain differs from a ring only at its two ends. Finally, is this really a ratio of oscillator strengths, or of squared dipoles?

**Answer**

It is a ratio of squared transition dipoles. I prove that first and come to oscillator strengths afterwards.

**Model.** Let $|n\rangle$ be the state with molecule $n$ excited and all others in their ground state. With one excitation in the chain,

$$H=E_0\sum_{n=1}^{N}|n\rangle\langle n|+J\sum_{n=1}^{N-1}\big(|n\rangle\langle n+1|+|n+1\rangle\langle n|\big),\qquad J\neq0 .$$

Every molecule has the same real transition dipole $\boldsymbol\mu$, and the chain is much shorter than the wavelength, so the light drives all molecules in phase. A state $\sum_n c_n|n\rangle$ with real $c_n$ then has the transition dipole $\boldsymbol\mu\sum_n c_n$ from the ground state. Its strength in units of one monomer is

$$F=\Big(\sum_n c_n\Big)^2 .$$

**Eigenstates.** Projecting $H|\psi\rangle=E|\psi\rangle$ on site $n$ gives

$$(E-E_0)\,c_n=J\,(c_{n-1}+c_{n+1}).$$

The end sites lack one neighbour. The same equation covers them if we set $c_0=c_{N+1}=0$. Try $c_n=A\sin n\theta$. Since

$$\sin(n-1)\theta+\sin(n+1)\theta=2\cos\theta\,\sin n\theta ,$$

the equation holds with $E=E_0+2J\cos\theta$. The condition $c_0=0$ is met, and $c_{N+1}=0$ requires $\sin(N+1)\theta=0$. Hence

$$\theta_k=\frac{\pi k}{N+1},\qquad E_k=E_0+2J\cos\theta_k,\qquad k=1,\dots,N .$$

The cosine decreases strictly between 0 and $\pi$, so these are $N$ different eigenvalues of an $N\times N$ matrix. None is missing, and the eigenvectors are orthogonal.

For the normalization, write

$$\sum_{n=1}^{N}\sin^2 n\theta_k=\frac N2-\frac12\sum_{n=1}^{N}\cos 2n\theta_k .$$

The geometric sum

$$\sum_{n=0}^{N}e^{2in\theta_k}=\frac{e^{2i(N+1)\theta_k}-1}{e^{2i\theta_k}-1}$$

vanishes: its numerator is $e^{2\pi ik}-1=0$, while its denominator is nonzero because $0<\theta_k<\pi$. Its real part includes the term $1$ from $n=0$, so the cosine sum from $n=1$ is $-1$. The sum of squares is therefore $(N+1)/2$, and

$$c_n^{(k)}=\sqrt{\frac{2}{N+1}}\,\sin n\theta_k .$$

**The sum over sites.** Multiply by $2\sin(\theta_k/2)$ and use

$$2\sin\tfrac{\theta}{2}\,\sin n\theta=\cos\big(n-\tfrac12\big)\theta-\cos\big(n+\tfrac12\big)\theta .$$

Neighbouring terms cancel, which leaves

$$2\sin\tfrac{\theta_k}{2}\sum_{n=1}^{N}\sin n\theta_k=\cos\tfrac{\theta_k}{2}-\cos\big(N+\tfrac12\big)\theta_k .$$

Now $(N+\tfrac12)\theta_k=\pi k-\theta_k/2$, so the last cosine is $(-1)^k\cos(\theta_k/2)$. Thus

$$\sum_{n=1}^{N}\sin n\theta_k=\frac{1-(-1)^k}{2}\,\cot\frac{\theta_k}{2}.$$

Even $k$ gives zero, because those states are odd under reflection of the chain and their two halves cancel. For odd $k$, squaring and including the normalization gives

$$F_k=\frac{2}{N+1}\cot^2\frac{\pi k}{2N+2}.$$

The angle lies between 0 and $\pi/2$, where the cotangent is positive and decreasing. The brightest state is therefore $k=1$, which is the required result. It is the lowest state for $J<0$ and the highest for $J>0$. Two quick checks are $N=1$, where $F_1=\cot^2(\pi/4)=1$, and $N=2$, where $F_1=\tfrac23\cot^2(\pi/6)=2$.

Parallel dipoles matter here. Suppose they alternate in sign while $J$ is held fixed. The sum then contains

$$(-1)^n\sin n\theta_k=-\sin n(\pi-\theta_k)=-\sin n\theta_{N+1-k},$$

so the strengths are reassigned from $k$ to $N+1-k$, and the brightest state moves to the other edge of the band.

**The share for large $N$.** The eigenvectors form a complete orthonormal set, so $\sum_k c_n^{(k)}c_m^{(k)}=\delta_{nm}$ and

$$\sum_kF_k=\sum_{n,m}\delta_{nm}=N .$$

The share of the brightest state is $F_1/N$. From $\cot x=1/x-x/3+O(x^3)$ we have $\cot^2x=1/x^2-2/3+O(x^2)$. With $x=\pi/(2N+2)$,

$$\frac{F_1}{N}=\frac{2}{N(N+1)}\left[\frac{4(N+1)^2}{\pi^2}-\frac23+O(N^{-2})\right]
=\frac{8}{\pi^2}\Big(1+\frac1N\Big)-\frac{4}{3N(N+1)}+O(N^{-4}).$$

The limit is $8/\pi^2=0.8106$, approached from above because the leading correction $8/(\pi^2N)$ is positive. The approach is slow: the share is 0.848 at $N=20$ and 0.819 at $N=100$. In the same way, a fixed odd $k$ tends to the share $8/(\pi^2k^2)$. Since $1+1/9+1/25+\dots=\pi^2/8$, these shares add up to 1.

**Why the ends matter even in a long chain.** Take the uniform state $|u\rangle=N^{-1/2}\sum_n|n\rangle$, which has $F=N$. On a ring of three or more molecules each site has two neighbours, so $|u\rangle$ is an eigenstate with energy $E_0+2J$. On the open chain the end sites lack one neighbour each:

$$H|u\rangle=(E_0+2J)|u\rangle-\frac{J}{\sqrt N}\big(|1\rangle+|N\rangle\big).$$

Project this on eigenstate $k$, with $k$ odd so that $c_N^{(k)}=c_1^{(k)}$:

$$\langle k|u\rangle=\frac{-2J\,c_1^{(k)}/\sqrt N}{E_k-E_0-2J}.$$

For large $N$, $c_1^{(k)}\approx\sqrt{2/N}\,\pi k/N$, so the numerator is about $-2\sqrt2\,J\pi k/N^2$. The denominator is $2J(\cos\theta_k-1)\approx-J\pi^2k^2/N^2$. The matrix element of the end term with a fixed state $k$ falls as $1/N^2$, but so do the energy differences it competes with. The ratio stays finite at $2\sqrt2/(\pi k)$, and its square is again $8/(\pi^2k^2)$.

**Oscillator strength.** This quantity is proportional to the transition energy times the squared dipole. Within the Hamiltonian above, the ratio to a monomer is therefore

$$\frac{f_k}{f_{\rm mono}}=\frac{E_k}{E_0}F_k ,$$

which is close to $F_k$ if $|J|\ll E_0$. The total is not $N$ either. Because $\sum_kE_kF_k=\sum_{n,m}H_{nm}$, it equals $N+2J(N-1)/E_0$.

The extra factor disappears if the molecules are treated as harmonic oscillators and the full coupling is kept, including terms that create or destroy two excitations together:

$$H'=E_0\sum_n b_n^\dagger b_n+J\sum_n q_nq_{n+1},\qquad q_n=b_n+b_n^\dagger .$$

Let $p_n=-i(b_n-b_n^\dagger)$. Then $[q_n,p_n]=2i$ and $b_n^\dagger b_n=(q_n^2+p_n^2)/4-1/2$. With $Q_k=\sum_nc_n^{(k)}q_n$ and $P_k=\sum_nc_n^{(k)}p_n$, the sine states diagonalize the coupling, $\sum_nq_nq_{n+1}=\sum_k\cos\theta_k\,Q_k^2$. Up to a constant,

$$H'=\sum_k\Big[\frac{E_0}{4}P_k^2+\Big(\frac{E_0}{4}+J\cos\theta_k\Big)Q_k^2\Big].$$

Rescale $Q_k=s_kQ_k'$ and $P_k=P_k'/s_k$, which keeps the commutator, and choose $s_k$ so that both coefficients become $\omega_k/4$, with $\omega_k$ the mode energy. This requires

$$\omega_k^2=E_0^2+4E_0J\cos\theta_k,\qquad s_k^2=\frac{E_0}{\omega_k},$$

with all $\omega_k$ real if $4|J|<E_0$. The dipole operator is $\boldsymbol\mu\sum_nq_n=\boldsymbol\mu\sum_k\big(\sum_nc_n^{(k)}\big)Q_k$, and $Q_k$ has the matrix element $s_k$ between the ground state and one quantum. The squared dipole is thus $F_kE_0/\omega_k$ monomers. Multiplication by $\omega_k/E_0$ gives an oscillator-strength ratio of exactly $F_k$ in this model.

For two-level molecules the cancellation is not exact. With $N=8$, $E_0=2.35$ eV and $J=-0.075$ eV, keeping all excitation numbers gives 7.168 for the brightest transition, against $F_1=7.147$. The one-exciton Hamiltonian gives 6.719, which is 6 percent below $F_1$.

**A chain of 20 molecules.** Take the same $E_0$ and $J$, which are rough values in the regime of a cyanine-dye J-aggregate such as pseudoisocyanine. Then

$$E_1=2.35-0.15\cos\frac{\pi}{21}=2.202\ \text{eV},\qquad F_1=\frac{2}{21}\cot^2\frac{\pi}{42}=16.96 .$$

The bright line lies at 563 nm, against 528 nm for the monomer. Its share is $16.96/20=0.848$; the states $k=3$ and $k=5$ take 0.091 and 0.031. The oscillator strength in the one-exciton Hamiltonian is $16.96\times2.202/2.35=15.89$ monomers, out of a total of 18.79.

**Comparison with a real aggregate.** Pseudoisocyanine monomers absorb somewhere between 520 and 530 nm and the aggregate near 570 nm. The model's red shift of about 35 nm is of the same order, but this does not test the model, because the sign and size of $J$ were chosen for this kind of aggregate. The length of 20 is a chosen segment, and real aggregates need not be single straight chains. Changing one assumption at a time, with $E_0$, $J$ and $N$ fixed, moves $F_1=16.96$ as follows:

- Independent Gaussian site disorder with a standard deviation of 20 meV lowers the mean strength of the brightest state to 11.8, a share of 0.59. This is the largest change among those listed here. For comparison, the gap between $k=1$ and $k=2$ is only 5.0 meV.
- One vibration of 0.17 eV per molecule, with Huang-Rhys factor 0.6, lowers the brightest line to 12.8. If only the excited molecule is allowed to vibrate, the result is 13.8, which underestimates the loss. The same happens at $N=4$, where this approximation gives 2.97, a full vibrational basis 2.72 and the rigid chain 3.79.
- Coupling between all pairs, falling as the cube of distance, raises the strength to 17.5.
- The optical phase matters little at this length: for light travelling along the chain, with 0.5 nm spacing and refractive index 1.33, the strength is 16.94. Such light acts only on the dipole component perpendicular to the chain, so the dipoles must be tilted from its axis.

Temperature does not change $F_k$ for absorption from the ground state of this rigid chain. Emission is different, because the excitation spreads over the band. At 300 K, thermal equilibrium leaves 31 percent of it in $k=1$, and the mean dipole strength falls to 5.6 monomers. The 81 percent is therefore a statement about absorption by an ordered, rigid chain with nearest-neighbour coupling that has many molecules but is still much shorter than the wavelength. The numerical output below lists most of the values used here; for the vibration it gives the 13.8 of the simpler approximation.

## Numbers as computed

```
Monomer energy E0 = 2.350 eV, wavelength 527.6 nm
Coupling J = -0.075 eV, molecules N = 20
Bright state k=1: energy 2.2017 eV
Bright state k=1: wavelength 563.1 nm
Gap from k=1 to k=2: 4.99 meV
F_1 = 16.9585 monomers, share 0.8479
F_3 = 1.8282 monomers, share 0.0914
F_5 = 0.6183 monomers, share 0.0309
Sum of all F_k = 20.0000 monomers
Share F_1/N at N = 2: 1.00000
Share F_1/N at N = 5: 0.92855
Share F_1/N at N = 10: 0.87953
Share F_1/N at N = 20: 0.84793
Share F_1/N at N = 50: 0.82626
Share F_1/N at N = 100: 0.81854
Share F_1/N at N = 1000: 0.81138
Limit 8/pi^2 = 0.81057
Oscillator strength of k=1, in monomers:
  one-exciton Hamiltonian: 15.8881
  coupled oscillators: 16.9585
Sum, one-exciton Hamiltonian: 18.7872 monomers
Sum, coupled oscillators: 20.0000 monomers
k=1 energy, coupled oscillators: 2.1967 eV
Two-level molecules, N = 8, oscillator strength of k=1:
  all excitations 7.1676, F_1 7.1474, one-exciton 6.7187 monomers
Neglected effects, brightest dipole strength at N = 20:
  all-pair dipole coupling: 17.4989 monomers, share 0.8749
  all-pair coupling, lowest energy: 2.1746 eV
  disorder 20 meV: 11.77 +- 0.04 monomers, share 0.588
  spacing 0.5 nm, refractive index 1.33
  optical phase, worst case: 16.9392 monomers
  vibration 0.17 eV, Huang-Rhys factor 0.6
  with vibration (one-particle): 13.823 monomers, share 0.691
  shift from 9 to 12 vibrational levels: 4.3e-08 monomers
Check of the vibrational estimate at N = 4, in monomers:
  rigid 3.7889, one-particle 2.9673, full basis 2.7178
  full basis, shift from 6 to 7 quanta: -3.2e-05
Emission at 300 K, kT = 25.85 meV:
  population of k=1: 0.3061
  thermal mean dipole strength: 5.575 monomers
```
